# The Kovacs memory hump: two relaxation modes against one: a program that tests the result

```python
# RESULT UNDER TEST
# A glass has modes with fictive temperatures theta_i, weights w_i (sum 1) and
# relaxation times tau_i on a common clock. It is quenched from T0 to T1, aged
# until the mean fictive temperature equals T2, and then stepped to T2.
# Two modes: mean - T2 = A*(exp(-xi/tau2) - exp(-xi/tau1)), a hump, where xi is
# reduced time and A the weighted deviation of the slow mode at the step.
# One mode with an observable monotone in theta: no hump, whatever the rate.
# Direct integration in laboratory time is compared with the closed forms.
from collections import namedtuple
import numpy as np
from scipy.constants import R
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# w: weights; tau: times in equilibrium at T2 (s); E: activation temperatures (K)
# x: nonlinearity parameter, 1 = clock depends on temperature only
Glass = namedtuple("Glass", "w tau E x")
T0, T1, T2 = 313.0, 298.0, 303.0
E_ACT, X_NL = 8.0e4, 0.3
TAU_FAST, TAU_SLOW, W_FAST = 600.0, 6.0e4, 0.5
D_ALPHA, ALPHA_GLASS = 4.0e-4, 2.5e-4      # 1/K, rough polymer values
THICKNESS, DIFFUSIVITY = 1.0e-3, 1.0e-7    # m, m^2/s, rough polymer values


def make_glass(w, tau, E=E_ACT, x=X_NL):
    tau = np.array(tau, float)
    return Glass(np.array(w, float), tau, E * np.ones(len(tau)), x)


def integrate(glass, start, T_from, T_to, span, lag=0.0, target=None):
    """Solve the mode equations in laboratory time; stop if mean = target."""
    def flow(t, theta):
        T = T_to if lag == 0 else T_to + (T_from - T_to) * np.exp(-t / lag)
        mean = glass.w @ theta
        exponent = glass.E * (1/T2 - glass.x/T - (1 - glass.x)/mean)
        return -np.exp(exponent) / glass.tau * (theta - T)

    events = None
    if target is not None:
        def events(t, theta):
            return glass.w @ theta - target
        events.terminal = True
    run = solve_ivp(flow, (0, span), start, method="LSODA", rtol=1e-10,
                    atol=1e-10, first_step=1e-3, events=events,
                    dense_output=True)
    assert run.success
    return run, flow


def age(glass, T_start, T_low, target, lag=0.0):
    start = np.full(len(glass.w), T_start)
    run, _ = integrate(glass, start, T_start, T_low, 1e13, lag, target)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0]


Hump = namedtuple("Hump", "t_age state t_peak height run deviation")


def kovacs(glass, T_start=T0, T_low=T1, lag=0.0):
    """Full protocol; the extremum is located from the zero of the slope."""
    t_age, state = age(glass, T_start, T_low, T2, lag)
    run, flow = integrate(glass, state, T_low, T2, 20*max(glass.tau), lag)
    deviation = glass.w @ run.y - T2
    i = int(np.argmax(np.abs(deviation)))
    left, right = run.t[max(i - 2, 0)], run.t[min(i + 2, len(run.t) - 1)]
    t_peak = brentq(lambda t: glass.w @ flow(t, run.sol(t)), left, right)
    height = glass.w @ run.sol(t_peak) - T2
    return Hump(t_age, state, t_peak, height, run, deviation)


def slow_survival(ratio, T_start, T_low, w1=W_FAST):
    """Fraction of the slow mode's initial deviation left at the step."""
    s = (T2 - T_low) / (T_start - T_low)
    return brentq(lambda u: w1*u**ratio + (1 - w1)*u - s, 0, 1, xtol=1e-15)


def amplitude(ratio, T_start, T_low, w1=W_FAST):
    u = slow_survival(ratio, T_start, T_low, w1)
    return w1 * (1 - w1) * (T_start - T_low) * (u - u**ratio)


def peak_factor(ratio):
    return (ratio - 1) * ratio**(-ratio / (ratio - 1))


def clock(T, mean):
    return np.exp(E_ACT * (1/T2 - X_NL/T - (1 - X_NL)/mean))


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


# --- Two modes: closed forms against direct integration ---
w2 = 1 - W_FAST
ratio = TAU_SLOW / TAU_FAST
two = make_glass([W_FAST, w2], [TAU_FAST, TAU_SLOW])
main = kovacs(two)
u = slow_survival(ratio, T0, T1)
A = amplitude(ratio, T0, T1)
height = A * peak_factor(ratio)
xi_age = -TAU_SLOW * np.log(u)
xi_peak = TAU_FAST * TAU_SLOW * np.log(ratio) / (TAU_SLOW - TAU_FAST)


def mean_ageing(xi):
    return T1 + (T0 - T1) * (W_FAST*np.exp(-xi/TAU_FAST)
                             + w2*np.exp(-xi/TAU_SLOW))


def mean_hump(xi):
    return T2 + A * (np.exp(-xi/TAU_SLOW) - np.exp(-xi/TAU_FAST))


t_age = quad(lambda z: 1/clock(T1, mean_ageing(z)), 0, xi_age, limit=300)[0]
t_peak = quad(lambda z: 1/clock(T2, mean_hump(z)), 0, xi_peak, limit=300)[0]
assert abs(main.height - height) < 1e-3
assert abs(w2 * (main.state[1] - T2) - A) < 1e-3
assert abs(main.t_age / t_age - 1) < 1e-3
assert abs(main.t_peak / t_peak - 1) < 1e-3
assert main.deviation.min() > -1e-4
# The whole curve, not only its top, at a later reduced time
xi_late = 0.5 * TAU_SLOW
t_late = quad(lambda z: 1/clock(T2, mean_hump(z)), 0, xi_late, limit=300)[0]
assert abs(two.w @ main.run.sol(t_late) - mean_hump(xi_late)) < 1e-3

# --- The clock alters the times but not the height ---
thermal_clock = kovacs(make_glass(two.w, two.tau, x=1.0))
assert abs(thermal_clock.height - height) < 1e-3
assert thermal_clock.t_age > 2 * main.t_age

# --- Deeper quench gives a larger hump, up to a bound ---
depths = [298.0, 288.0, 278.0]
depth_heights = [kovacs(two, T0, T).height for T in depths]
for T, h in zip(depths, depth_heights):
    assert abs(h - amplitude(ratio, T0, T) * peak_factor(ratio)) < 1e-3
assert depth_heights[0] < depth_heights[1] < depth_heights[2]
bound_A = W_FAST*w2*(T0 - T2)*(ratio - 1)/(W_FAST*ratio + w2)
assert abs(amplitude(ratio, T0, T0 - 1e5)/bound_A - 1) < 1e-3  # formal limit
q = (1 - u**ratio) / (1 - u)
assert abs(W_FAST*w2*(T0 - T2)*(q - 1)/(W_FAST*q + w2) - A) < 1e-9

# --- Upward first step, and reversed order of the rates ---
mirror = kovacs(two, 298.0, 308.0)
mirror_formula = amplitude(ratio, 298.0, 308.0) * peak_factor(ratio)
assert mirror.height < 0 and abs(mirror.height - mirror_formula) < 1e-3
swap = make_glass([0.5, 0.5], [6000.0, 600.0], np.array([2e4, 1.6e5]), 1.0)
tau_low = swap.tau * np.exp(swap.E * (1/T1 - 1/T2))
assert tau_low[0] < tau_low[1] and swap.tau[0] > swap.tau[1]
dip = kovacs(swap)
dip_formula = (amplitude(tau_low[1]/tau_low[0], T0, T1, 0.5)
               * peak_factor(swap.tau[1]/swap.tau[0]))
assert dip.height < 0 and abs(dip.height - dip_formula) < 1e-3

# --- Many modes on a common clock: never below equilibrium ---
rng = np.random.default_rng(4)
for _ in range(3):
    many = make_glass(rng.dirichlet(np.ones(5)), 10**rng.uniform(2, 5, 5))
    trial = kovacs(many)
    assert trial.deviation.min() > -1e-4 and trial.height > 1e-2

# --- One mode: no hump in the protocol, monotone after any history ---
one = make_glass([1.0], [np.sqrt(TAU_FAST * TAU_SLOW)])
_, state = age(one, T0, T1, T2)
hold, _ = integrate(one, state, T1, T2, 20*one.tau[0])
one_residue = np.max(np.abs(hold.y[0] - T2))
assert one_residue < 1e-4
for _ in range(4):
    state, T_old = np.array([T0]), T0
    for T_new in rng.uniform(292, 312, 4):
        piece, _ = integrate(one, state, T_old, T_new, 10**rng.uniform(2, 5))
        state, T_old = piece.y[:, -1], T_new
    hold, _ = integrate(one, state, T_old, T2, 20*one.tau[0])
    gap = hold.y[0] - T2
    observable = gap + 0.05 * gap**3
    assert np.all(np.diff(observable) * np.sign(gap[0]) < 1e-5)

# --- A non-monotone observable evades the one-mode theorem ---
T_EXT = 305.0
_, state = age(one, T0, T1, 2*T_EXT - T2)
hold, _ = integrate(one, state, T1, T2, 20*one.tau[0])
signal = (T2 - T_EXT)**2 - (hold.y[0] - T_EXT)**2
assert abs(signal[0]) < 1e-4 and abs(signal[-1]) < 1e-4
assert abs(signal.max() - (T2 - T_EXT)**2) < 1e-2  # sampled at solver steps

# --- Size of what the two-mode example leaves out ---
centre = two.w @ np.log(two.tau)
width = np.sqrt(two.w @ (np.log(two.tau) - centre)**2)
z = np.linspace(-4, 4, 41)
gauss = np.exp(-z**2 / 2) / np.sum(np.exp(-z**2 / 2))
assert abs(gauss @ z**2 - 1) < 0.01
broad = kovacs(make_glass(gauss, np.exp(centre + width*z)))
unequal = kovacs(make_glass(two.w, two.tau, np.array([0.8*E_ACT, E_ACT])))
lag = THICKNESS**2 / (np.pi**2 * DIFFUSIVITY)
lagged = kovacs(two, lag=lag)
glass_step = ALPHA_GLASS * (T2 - T1)
t_clear = lag * np.log(glass_step / (0.01 * D_ALPHA * height))

# --- Numbers for the text ---
print("INPUTS (rough polymer-glass regime)")
print(f"T0, T1, T2: {T0:.0f}, {T1:.0f}, {T2:.0f} K")
print(f"fast, slow time at T2: {TAU_FAST:.0f}, {TAU_SLOW:.0f} s")
show("weight of fast mode", W_FAST, "(no unit)")
show("activation temperature", E_ACT, "K", ".0f")
show("activation energy", E_ACT*R/1e3, "kJ/mol", ".0f")
show("nonlinearity parameter", X_NL, "(no unit)")
show("configurational expansivity", D_ALPHA*1e6, "ppm/K", ".0f")
show("glassy expansivity", ALPHA_GLASS*1e6, "ppm/K", ".0f")
show("slow time at T0, equilibrium", TAU_SLOW/clock(T0, T0), "s")
print("TWO MODES")
show("slow-mode survival u at step", u, "(no unit)", ".5f")
show("fast-mode survival at step", u**ratio, "(no unit)", ".2e")
show("reduced ageing time", xi_age, "s", ".0f")
show("laboratory ageing time", t_age, "s", ".0f")
show("laboratory ageing time", t_age/3600, "h", ".2f")
print(f"theta fast, slow at step: {main.state[0]:.3f}, {main.state[1]:.3f} K")
show("amplitude A", A, "K", ".4f")
show("peak factor", peak_factor(ratio), "(no unit)", ".4f")
show("reduced peak time", xi_peak, "s", ".0f")
show("laboratory peak time", t_peak, "s", ".0f")
show("hump height, formula", height, "K", ".4f")
show("hump height, integration", main.height, "K", ".4f")
show("hump height in volume", height*D_ALPHA*1e6, "ppm", ".0f")
for t in [10.0, 100.0, 1e4, 1e5]:
    show(f"hump at {t:.0f} s", two.w @ main.run.sol(t) - T2, "K", ".4f")
print("VARIATIONS")
for T, h in zip(depths, depth_heights):
    show(f"height for T1 = {T:.0f} K", h, "K", ".3f")
show("upper bound on height", bound_A*peak_factor(ratio), "K", ".3f")
show("one mode, largest deviation", one_residue, "K", ".1e")
show("upward first step 298 to 308 K, extremum", mirror.height, "K", ".3f")
show("reversed rate order, extremum", dip.height, "K", ".3f")
show("non-monotone observable, one mode, peak", signal.max(), "K^2", ".2f")
print("CLOCK WITHOUT STRUCTURE DEPENDENCE")
show("height", thermal_clock.height, "K", ".4f")
show("ageing time", thermal_clock.t_age/3600, "h", ".1f")
show("peak time", thermal_clock.t_peak, "s", ".0f")
print("NEGLECTED EFFECTS")
show("standard deviation of ln(tau)", width, "(no unit)", ".3f")
show("continuous spectrum, height", broad.height, "K", ".3f")
show("continuous spectrum, ageing time", broad.t_age/3600, "h", ".2f")
show("continuous spectrum, peak time", broad.t_peak, "s", ".0f")
show("fast activation 20% lower, height", unequal.height, "K", ".4f")
show("fast activation 20% lower, peak time", unequal.t_peak, "s", ".0f")
show("thermal lag of 1 mm slab", lag, "s", ".2f")
show("with lag, height", lagged.height, "K", ".4f")
show("with lag, ageing time", lagged.t_age/3600, "h", ".2f")
show("glassy expansion in the step", glass_step*1e6, "ppm", ".0f")
show("its lag below 1% of peak hump height after", t_clear, "s", ".1f")
show("0.1 K error relative to hump", 100*0.1/height, "%", ".1f")
print("checks complete")
```

Printed output:

```
INPUTS (rough polymer-glass regime)
T0, T1, T2: 313, 298, 303 K
fast, slow time at T2: 600, 60000 s
weight of fast mode: 0.5 (no unit)
activation temperature: 80000 K
activation energy: 665 kJ/mol
nonlinearity parameter: 0.3 (no unit)
configurational expansivity: 400 ppm/K
glassy expansivity: 250 ppm/K
slow time at T0, equilibrium: 13.02 s
TWO MODES
slow-mode survival u at step: 0.66667 (no unit)
fast-mode survival at step: 2.46e-18 (no unit)
reduced ageing time: 24328 s
laboratory ageing time: 48537 s
laboratory ageing time: 13.48 h
theta fast, slow at step: 298.000, 308.000 K
amplitude A: 2.5000 K
peak factor: 0.9450 (no unit)
reduced peak time: 2791 s
laboratory peak time: 947 s
hump height, formula: 2.3625 K
hump height, integration: 2.3625 K
hump height in volume: 945 ppm
hump at 10 s: 0.0414 K
hump at 100 s: 0.4282 K
hump at 10000 s: 1.4884 K
hump at 100000 s: 0.1767 K
VARIATIONS
height for T1 = 298 K: 2.363 K
height for T1 = 288 K: 4.545 K
height for T1 = 278 K: 4.589 K
upper bound on height: 4.631 K
one mode, largest deviation: 0.0e+00 K
upward first step 298 to 308 K, extremum: -2.205 K
reversed rate order, extremum: -1.742 K
non-monotone observable, one mode, peak: 4.00 K^2
CLOCK WITHOUT STRUCTURE DEPENDENCE
height: 2.3625 K
ageing time: 567.2 h
peak time: 2791 s
NEGLECTED EFFECTS
standard deviation of ln(tau): 2.303 (no unit)
continuous spectrum, height: 2.004 K
continuous spectrum, ageing time: 4.85 h
continuous spectrum, peak time: 2457 s
fast activation 20% lower, height: 2.3347 K
fast activation 20% lower, peak time: 1112 s
thermal lag of 1 mm slab: 1.01 s
with lag, height: 2.3625 K
with lag, ageing time: 13.47 h
glassy expansion in the step: 1250 ppm
its lag below 1% of peak hump height after: 4.9 s
0.1 K error relative to hump: 4.2 %
checks complete
```
